# Constant density of states below the crossing in a wurtzite Rashba band

In an n-type wurtzite crystal such as gallium nitride, the atomic arrangement distinguishes the two directions of the polar axis. An electron moving perpendicular to that axis therefore feels a spin-orbit field, and its two spin states have different energies. The conduction-band minimum, which would otherwise be a point at the zone centre, becomes a ring. Since the carrier density at a given Fermi level follows from the number of states near the bottom of the band, one must ask how this ring changes the density of states. An ordinary three-dimensional band starts as a square root of energy. A two-dimensional Rashba band starts with an inverse-square-root divergence. The bulk wurtzite band does neither: between the ring minimum and the energy of the zone-centre crossing, its density of states is constant.

Let \(z\) be the polar axis, \(k_\perp=\sqrt{k_x^2+k_y^2}\) the in-plane wavevector, and \(m\), \(m_z\) the effective masses across and along the axis. The model is

\[
H=\frac{\hbar^2k_\perp^2}{2m}+\frac{\hbar^2k_z^2}{2m_z}+\alpha\,(k_y\sigma_x-k_x\sigma_y),\qquad \alpha>0 .
\]

The zero of energy is the crossing at \(k=0\). The band is parabolic, the in-plane mass is isotropic, as the hexagonal symmetry requires at second order in \(k\), and \(\alpha\) does not depend on \(k_z\). Disorder and electron-electron interaction are left out. A negative \(\alpha\) would exchange the spin states without changing the energies, so the choice of sign costs nothing.

The Pauli matrices \(\sigma_x\) and \(\sigma_y\) anticommute and each squares to one. Hence \((k_y\sigma_x-k_x\sigma_y)^2=k_y^2+k_x^2=k_\perp^2\). The matrix has zero trace, so its two eigenvalues are \(+k_\perp\) and \(-k_\perp\), and the bands are

\[
E_\pm=\frac{\hbar^2k_\perp^2}{2m}\pm\alpha k_\perp+\frac{\hbar^2k_z^2}{2m_z}.
\]

Every term of \(E_+\) is non-negative. Below the crossing, therefore, all states belong to the lower branch. Completing the square there gives

\[
\frac{\hbar^2k_\perp^2}{2m}-\alpha k_\perp=\frac{\hbar^2}{2m}(k_\perp-k_R)^2-E_R,
\]
\[
k_R=\frac{m\alpha}{\hbar^2},\qquad E_R=\frac{\hbar^2k_R^2}{2m}=\frac{m\alpha^2}{2\hbar^2}=\frac{\alpha k_R}{2}.
\]

The minimum is a ring of radius \(k_R\) in the plane \(k_z=0\), at energy \(-E_R\). With \(W=E+E_R\) for the energy above this minimum, the surface of constant energy satisfies

\[
\frac{\hbar^2(k_\perp-k_R)^2}{2m}+\frac{\hbar^2k_z^2}{2m_z}=W .
\]

In the half-plane with coordinates \(k_\perp\ge0\) and \(k_z\), this is an ellipse centred on the ring, with semi-axes

\[
a=\frac{\sqrt{2mW}}{\hbar},\qquad c=\frac{\sqrt{2m_zW}}{\hbar}.
\]

Because \(a/k_R=\sqrt{W/E_R}\), the ellipse stays clear of the axis \(k_\perp=0\) as long as \(W<E_R\), that is, \(E<0\). Rotated about the axis, it then encloses a solid ring. With \(u=k_\perp-k_R\), the enclosed volume is

\[
\Omega=\iint 2\pi(k_R+u)\,du\,dk_z=2\pi k_R\,(\pi ac)+0 .
\]

The second term vanishes because the ellipse contains \(u\) and \(-u\) with equal weight: the extra circumference on the outer side makes up for the missing circumference on the inner side. Since \(ac=2\sqrt{mm_z}\,W/\hbar^2\), the volume is \(\Omega=4\pi^2k_R\sqrt{mm_z}\,W/\hbar^2\). One branch has one state per volume \((2\pi)^3\) of wavevector space and unit volume of crystal. The number of states below \(E\) and its derivative are therefore

\[
N(E)=\frac{\Omega}{8\pi^3}=g_0W,\qquad g(E)=\frac{dN}{dE}=g_0,
\]
\[
g_0=\frac{k_R\sqrt{mm_z}}{2\pi\hbar^2}=\frac{\alpha\,m^{3/2}m_z^{1/2}}{2\pi\hbar^4},\qquad -E_R<E<0 .
\]

Below \(-E_R\) there are no states, so the density of states rises in a step. The form of \(g_0\) shows the reason. Motion around the ring costs no energy, while motion away from it, in the radial and axial directions, has the masses \(m\) and \(m_z\). Two directions with mass give the constant density \(\sqrt{mm_z}/(2\pi\hbar^2)\) of a spinless two-dimensional band. The free direction multiplies this by the length of the ring divided by \(2\pi\), which is \(k_R\).

The same result follows by stacking layers of fixed \(k_z\), which shows what becomes of the two-dimensional divergence. In one layer, let \(w\) be the energy above that layer's own ring minimum. For \(w<E_R\) the occupied annulus has area \(4\pi k_R\sqrt{2mw}/\hbar\). Dividing by \(4\pi^2\) and differentiating gives the layer density

\[
g_2(w)=\frac{k_R}{\pi\hbar}\sqrt{\frac{m}{2w}} .
\]

For the axial motion with energy \(\varepsilon=\hbar^2k_z^2/2m_z\), the number of states per length is \(2k_z/2\pi=\sqrt{2m_z\varepsilon}/(\pi\hbar)\), so

\[
g_1(\varepsilon)=\frac{1}{\pi\hbar}\sqrt{\frac{m_z}{2\varepsilon}} .
\]

The total energy \(W\) is shared between the two motions:

\[
g=\int_0^W g_2(w)\,g_1(W-w)\,dw
=\frac{k_R\sqrt{mm_z}}{2\pi^2\hbar^2}\int_0^W\frac{dw}{\sqrt{w(W-w)}} .
\]

With \(w=W\sin^2\theta\), one has \(dw=2W\sin\theta\cos\theta\,d\theta\) and \(\sqrt{w(W-w)}=W\sin\theta\cos\theta\). The integral is \(2\cdot\pi/2=\pi\) for every \(W\), and \(g_0\) returns. The divergence of each layer is spread out by the axial motion into a step.

Above the crossing both branches contribute. They can be handled together by introducing a radius \(r\) that takes either sign: \(r=k_\perp\) on the lower branch and \(r=-k_\perp\) on the upper one. Both energies then have the single form

\[
E=\frac{\hbar^2(r-k_R)^2}{2m}+\frac{\hbar^2k_z^2}{2m_z}-E_R,
\]

and the circumference is \(2\pi|r|\). Points at energy \(W\) are \(r=k_R+a\cos\varphi\), \(k_z=c\sin\varphi\). Both semi-axes grow as \(\sqrt W\), so the area element is \(dr\,dk_z=\tfrac12\,(ac/W)\,dW\,d\varphi=(\sqrt{mm_z}/\hbar^2)\,dW\,d\varphi\). Hence

\[
g=\frac{2\pi}{8\pi^3}\frac{\sqrt{mm_z}}{\hbar^2}\int_0^{2\pi}|k_R+a\cos\varphi|\,d\varphi,
\]
\[
\frac{g}{g_0}=\frac1{2\pi}\int_0^{2\pi}|1+\eta\cos\varphi|\,d\varphi,\qquad \eta=\sqrt{W/E_R}.
\]

For \(\eta\le1\) the modulus has no effect and the average is one, which is the plateau again. For \(\eta>1\) the expression inside the modulus is negative within an angle \(\varphi_0\) of \(\varphi=\pi\), where \(\cos\varphi_0=1/\eta\). Reversing its sign there adds twice its magnitude:

\[
\frac{g}{g_0}=1+\frac1\pi\int_{-\varphi_0}^{\varphi_0}(\eta\cos\psi-1)\,d\psi
=1+\frac2\pi(\eta\sin\varphi_0-\varphi_0).
\]

Let \(x=\sqrt{E/E_R}\), so that \(\eta^2=1+x^2\). Then \(\eta\sin\varphi_0=\sqrt{\eta^2-1}=x\) and \(\tan\varphi_0=x\), which gives

\[
\frac{g}{g_0}=1+\frac2\pi\,(x-\arctan x),\qquad E>0 .
\]

Near the crossing \(x-\arctan x\approx x^3/3\), and the excess over the plateau starts as \((2/3\pi)(E/E_R)^{3/2}\). The value and slope are continuous at \(E=0\), while the second derivative diverges as \(E^{-1/2}\). The crossing thus leaves only a weak mark on the density of states. At \(E=0.01\,E_R\) the leading term is \(2.12\times10^{-4}\); direct integration over wavevectors gives \(2.109\times10^{-4}\), lower by about the factor \(1-3x^2/5\) of the next term in the series.

Far above the crossing, \(\arctan x\approx\pi/2-1/x\), so the constant cancels:

\[
g\approx\frac{2g_0}{\pi}\sqrt{\frac{E}{E_R}}\left(1+\frac{E_R}{E}\right)
=\frac{\sqrt2\,m\sqrt{m_z}}{\pi^2\hbar^3}\sqrt E\left(1+\frac{E_R}{E}\right).
\]

The prefactor is that of an ordinary band with two spin states, and the splitting leaves a relative correction \(E_R/E\). The same limit describes \(\alpha\to0\) at fixed \(E\): the plateau's height falls as \(\alpha\) and its width as \(\alpha^2\).

For the carriers at zero temperature, a Fermi level \(E_F\) on the plateau gives \(n=g_0(E_F+E_R)\). The Fermi level moves in proportion to the density, as in a two-dimensional gas, and not as \(n^{2/3}\). The plateau is full at

\[
n_0=g_0E_R=\frac{k_R^3}{4\pi}\sqrt{\frac{m_z}{m}} .
\]

At a temperature \(T\) at which the electrons are nondegenerate, \(n=N_ce^{\mu/k_BT}\), where the chemical potential \(\mu\) is measured from the crossing and \(N_c=\int g\,e^{-E/k_BT}dE\). Put \(t=E_R/k_BT\). The constant part of \(g\), taken from \(-E_R\) upwards, contributes \(g_0k_BT\,e^t\). In the excess part, \(e^{-tx^2}dE=-k_BT\,d(e^{-tx^2})\). Integration by parts, with vanishing boundary terms, gives

\[
\frac{2g_0k_BT}{\pi}\int_0^\infty\frac{x^2e^{-tx^2}}{1+x^2}\,dx
=\frac{2g_0k_BT}{\pi}\left[\frac12\sqrt{\frac{\pi}{t}}-J(t)\right],
\]

where \(J=\int_0^\infty e^{-tx^2}/(1+x^2)\,dx\). To find \(J\), differentiate \(e^{-t}J\): the denominator cancels and leaves \(-\tfrac12\sqrt{\pi/t}\,e^{-t}\). Since \(e^{-t}J\) vanishes for large \(t\), integrating back from infinity gives \(J=(\pi/2)e^t\,\mathrm{erfc}\sqrt t\). Adding the two parts and using \(1-\mathrm{erfc}=\mathrm{erf}\),

\[
N_c=g_0k_BT\left[\frac1{\sqrt{\pi t}}+e^t\,\mathrm{erf}\sqrt t\right],\qquad
\frac{N_c}{N_c^0}=1+\sqrt{\pi t}\,e^t\,\mathrm{erf}\sqrt t .
\]

Here \(N_c^0=g_0k_BT/\sqrt{\pi t}\) is the integral of the ordinary square-root density, and is independent of \(\alpha\). For \(t\ll1\) the ratio is \(1+2t\). If \(\mu\) is measured from the band bottom instead, a factor \(e^{-t}\) enters and the rise is only \(t\). For \(t\gg1\), \(N_c\approx g_0k_BT\,e^t\): the carriers then sit on the plateau.

The flatness depends on the band being parabolic and the splitting linear. Wurtzite symmetry also allows cubic terms, which replace \(\alpha\) by \(\alpha+\beta k_z^2-\gamma k_\perp^2\). The lower branch then shifts by \(\delta\varepsilon=-\beta k_z^2k_\perp+\gamma k_\perp^3\). To first order, raising a state by \(\delta\varepsilon\) lowers the count in proportion to the density of such states at \(E\). With the area element found above,

\[
\delta N=\frac{g_0}{2\pi k_R}\int_0^{2\pi}k_\perp^2(\beta k_z^2-\gamma k_\perp^2)\,d\varphi ,
\]

where \(k_\perp=k_R(1+\eta\cos\varphi)\) and \(k_z=k_R\sqrt{m_z/m}\,\eta\sin\varphi\). The two angular integrals are

\[
\int_0^{2\pi}(1+\eta\cos\varphi)^2\sin^2\varphi\,d\varphi=\pi\left(1+\tfrac14\eta^2\right),
\]
\[
\int_0^{2\pi}(1+\eta\cos\varphi)^4d\varphi=2\pi\left(1+3\eta^2+\tfrac38\eta^4\right).
\]

Therefore

\[
\delta N=g_0k_R^3\left[\frac{\beta m_z}{2m}\left(\eta^2+\tfrac14\eta^4\right)-\gamma\left(1+3\eta^2+\tfrac38\eta^4\right)\right].
\]

Differentiating with \(\eta^2=W/E_R\), and using \(k_R^3/E_R=2k_R^2/\alpha\), one finds

\[
\frac{\delta g}{g_0}=\frac{m_z}{m}\frac{\beta k_R^2}{\alpha}\left(1+\frac{W}{2E_R}\right)-\frac{6\gamma k_R^2}{\alpha}\left(1+\frac{W}{4E_R}\right).
\]

This holds inside the plateau, away from the band edge, whose own position also shifts. In general the plateau acquires a slope. For masses of similar size, it remains nearly flat when \(\beta k_R^2\) and \(\gamma k_R^2\) are small compared with \(\alpha\).

For numbers, take rough typical values in the regime of n-type wurtzite GaN: \(m=m_z=0.2\) free-electron masses \(m_0\) and \(\alpha=10^{-3}\) eV nm. With \(\hbar^2/m_0=0.0762\) eV nm\(^2\),

\[
k_R=\frac{0.2\times10^{-3}}{0.0762}\ \text{nm}^{-1}=2.62\times10^{-3}\ \text{nm}^{-1},
\]
\[
E_R=\tfrac12\times10^{-3}\times2.62\times10^{-3}\ \text{eV}=1.31\times10^{-6}\ \text{eV}.
\]

The height of the plateau is

\[
g_0=\frac{2.62\times10^{-3}\times0.2}{2\pi\times0.0762}\ \text{nm}^{-3}\,\text{eV}^{-1}
=1.10\times10^{18}\ \text{cm}^{-3}\,\text{eV}^{-1},
\]

and it is filled by \(n_0=g_0E_R=1.4\times10^{12}\) cm\(^{-3}\). The digits follow the arithmetic; the inputs justify one figure at best. The mass is the firmer of them. An error of a factor of two in \(\alpha\) changes the width by four and the filling density by eight.

These values put the plateau out of reach in a GaN device. Its width corresponds to a temperature of 15 mK, whereas at 300 K the thermal energy is 0.026 eV and \(t=5.1\times10^{-5}\). The effective density of states, \(2.24\times10^{18}\) cm\(^{-3}\) without splitting, then rises by a fraction \(2t=1.0\times10^{-4}\) at fixed \(\mu\) relative to the crossing. Scattering is a second obstacle. If the scattering time \(\tau\) is estimated from a mobility of 1000 cm\(^2\)/Vs, the level broadening \(\hbar/\tau\) is \(5.8\times10^{-3}\) eV, several thousand times \(E_R\). At the same mass, a mobility of about \(4\times10^6\) cm\(^2\)/Vs would be needed to bring it down to \(E_R\).

Cooling a doped crystal would not expose the plateau either. With a relative permittivity of 10, the hydrogen-like donor estimate gives a Bohr radius of 2.65 nm and a binding energy of 0.027 eV. The corresponding Mott density, taken as the cube of one quarter of the inverse Bohr radius, is about \(8\times10^{17}\) cm\(^{-3}\). At the far lower density \(n_0\), electrons supplied by donors would be bound to them at low temperature. Even if they stayed free, a sphere holding one electron would have a radius of 550 nm, and the Coulomb energy at that distance is \(2.6\times10^{-4}\) eV, some 200 times \(E_R\). The independent-electron picture has then failed. An electric field also matters: \(3.4\times10^{-8}\) MV/cm already changes the potential energy by \(E_R\) over the length \(1/k_R\). The fields of the order of 1 MV/cm in power devices belong to depleted regions, but even the field that drives a current through a conducting layer is far above this value: 1 kA/cm\(^2\) at \(10^{16}\) electrons per cm\(^3\) and a mobility of 1000 cm\(^2\)/Vs requires about \(6\times10^{-4}\) MV/cm.

By contrast, the corrections to the band shape are negligible on this scale. With rough values \(\beta=10^{-3}\) and \(\gamma=3\times10^{-4}\) eV nm\(^3\), the first-order formula gives a relative change of \(-5\times10^{-6}\) in \(g\) as the crossing is approached from below. This is the difference of two terms of order \(10^{-5}\), so only its order of magnitude is meaningful: doubling \(\beta\) reverses the sign. Nonparabolicity has the scale of \(E_R\) over a gap of 3.4 eV, or \(4\times10^{-7}\). If it is modelled by lowering the kinetic energy \(K\) by \(K^2\) over the gap, \(g\) rises by about twelve times this ratio near the crossing, or \(5\times10^{-6}\). The plateau is very flat in the band structure; temperature, disorder and interaction hide it.

At a practical density of \(10^{18}\) cm\(^{-3}\) and zero temperature, taking the electrons as free, the model places the Fermi level 0.018 eV above the crossing, with a Fermi wavevector \(k_F=0.31\) nm\(^{-1}\). The in-plane spin splitting there, \(2\alpha k_F=6.2\times10^{-4}\) eV, is several hundred times \(E_R\), yet the density of states exceeds the ordinary value at the same energy above the crossing by a fraction of only \(7.2\times10^{-5}\), in agreement with \(E_R/E_F\). At the same density the Fermi level lies \(2E_R\) lower than without splitting, and even this excess cancels to first order in \(E_R/E_F\). The two branches shift in opposite directions, so their first-order changes cancel and a term in \(\alpha^2\) remains. The cubic terms are no longer tiny here: \(\beta k_F^2\) is about 10% of \(\alpha\) and \(\gamma k_F^2\) about 3%. They matter for the spin splitting, but barely for the carrier count, since they too enter with opposite signs on the two branches.

For a bulk n-type layer with parameters near these, the ordinary parabolic density of states is thus adequate for carrier counting as far as the linear splitting is concerned. At 300 K and \(10^{18}\) cm\(^{-3}\), degeneracy is a much larger matter, because the density is already a sizeable fraction of \(N_c\): at the same \(\mu\), the nondegenerate formula overestimates the density by about 17%. Nonparabolicity, negligible on the plateau, also outweighs the splitting at this density. In the model used above it raises \(g\) at the zero-temperature Fermi level by about \(\tfrac52E_F\) over the gap, a little above 1%, and at 300 K it changes the density at fixed \(\mu\) by a few per cent. In the electron gas at a GaN heterojunction, confinement quantizes the axial motion, and the integral over \(k_z\) that produced the plateau is absent. For a single subband with the same in-plane model, and \(E\) measured from its own crossing, the two branches at \(E>0\) fill circles of radii \(\sqrt{k_R^2+2mE/\hbar^2}\mp k_R\). Their areas add up to a sheet density \(m(E+2E_R)/(\pi\hbar^2)\). The density of states above the crossing is therefore the ordinary two-dimensional constant \(m/(\pi\hbar^2)\), and the splitting only adds a fixed offset to the count. For \(E_R\) to equal the thermal energy at 300 K with the same mass, \(\alpha\) would have to be 0.14 eV nm, 140 times the value used here. The quantities quoted are collected in the numerical output.

## Calculated quantities

```
TESTS (dimensionless)
largest DOS error, momentum grid: 1.8e-05
largest plateau error, quadrature: 0.0e+00
relative DOS excess at E = 0.01 ER: 2.109e-04
EXAMPLE INPUTS (rough, GaN regime)
in-plane mass: 0.20 m0; axial mass: 0.20 m0
alpha: 1.0e-03 eV nm
hbar^2/m0: 0.076200 eV nm^2
temperature: 300 K; mobility: 1000 cm2/Vs
relative permittivity: 10; band gap: 3.4 eV
cubic terms beta, gamma: 1.0e-03, 3.0e-04 eV nm^3
PLATEAU
ring radius kR: 2.6247e-03 nm^-1
plateau width ER: 1.3123e-06 eV
ER / kB: 15.23 mK
plateau DOS g0: 1.0964e+18 cm^-3 eV^-1
density filling the plateau: 1.4389e+12 cm^-3
NEGLECTED EFFECTS
thermal energy at 300 K: 0.02585 eV
ER / thermal energy: 5.076e-05
Nc without splitting, 300 K: 2.2445e+18 cm^-3
relative rise of Nc by splitting: 1.015e-04
lifetime broadening hbar/tau: 5.788e-03 eV
mobility for hbar/tau = ER: 4.41e+06 cm2/Vs
electron spacing radius at filling: 549.5 nm
Coulomb energy at that radius: 2.62e-04 eV
donor Bohr radius: 2.65 nm; binding: 0.0272 eV
Mott density estimate: 8.44e+17 cm^-3
relative DOS shift by cubic terms, E = 0: -5.17e-06
nonparabolicity scale ER / gap: 3.9e-07
field dropping ER over 1/kR: 3.44e-08 MV/cm
DEVICE DENSITY, T = 0
density: 1.0e+18 cm^-3
Fermi level above crossing: 0.01823 eV
Fermi wavevector: 0.3093 nm^-1
in-plane spin splitting there: 6.187e-04 eV
relative DOS rise by splitting: 7.20e-05
beta kF^2 / alpha: 0.096
gamma kF^2 / alpha: 0.029
alpha for ER = thermal energy, 300 K: 0.1404 eV nm
```
